# Sinh interface law in a long contact to a two-dimensional channel

## What dimensions and symmetry fix

A sheet channel runs beneath a long contact of width \(W\). Current leaves the channel through the interface with density
\[
J(V)=J_0\sinh(V/V_0),
\]
where \(V\) is the local voltage between channel and contact. The sheet resistance \(R_s\) opposes flow along the channel. We want the total current \(I\) in terms of the voltage \(V_c\) at the contact edge.

Nothing varies across the width, so \(I\) enters only as \(I/W\). The quantities \(I/W\), \(J_0\), \(V_0\), \(R_s\) and \(V_c\) are built from three independent units: ampere, volt and length. Five quantities and three units leave two dimensionless groups. The parameters supply one length,
\[
\lambda=\sqrt{\frac{V_0}{R_sJ_0}},
\]
since \(V_0/J_0\) is a resistance times an area and \(R_s\) is a resistance. If the contact is so long that its length drops out, then
\[
\frac{I}{W}=J_0\lambda\,F\!\left(\frac{V_c}{V_0}\right).
\]
Reversing all voltages reverses all currents, so \(F\) is odd. Dimensions and symmetry go no further. The circuit equations will give \(F(u)=2\sinh(u/2)\).

## Model and signs

Let \(x\) run from the contact edge, \(x=0\), to the open end of the channel, \(x=L\). Take \(I(x)\) positive when conventional current flows towards increasing \(x\), and \(J\) positive when it flows from channel to contact. The voltage \(V(x)\) is the electrochemical potential of the channel minus that of the contact, expressed as a voltage. Its gradient drives drift and diffusion together.

The assumptions are:

- the contact is an equipotential;
- \(R_s\) is the same everywhere under it;
- \(J\) depends on the local \(V\) alone;
- the barrier layer is thin compared with the distance over which \(V\) varies, so flow through it is vertical.

A slice of length \(dx\) loses the current \(WJ\,dx\) and has resistance \(R_s\,dx/W\). Hence
\[
\frac{dI}{dx}=-WJ(V),\qquad \frac{dV}{dx}=-\frac{R_s}{W}I. \tag{1}
\]
Differentiating the second equation and inserting the first gives the nonlinear transmission-line equation
\[
\frac{d^2V}{dx^2}=R_sJ_0\sinh\frac{V}{V_0}. \tag{2}
\]
The boundary conditions are \(V(0)=V_c\) and \(I(L)=0\). We take \(V_c>0\); oddness supplies the other sign.

A square root will soon need a sign, so we first show that \(V\) stays positive. Suppose \(V(x_0)=0\). Multiply (2) by \(V\) and integrate by parts from \(x_0\) to \(L\). The boundary term \(VV'\) vanishes at both ends, leaving
\[
\int_{x_0}^{L}\left[(V')^2+R_sVJ(V)\right]dx=0.
\]
Neither term can be negative, so \(V=0\) throughout this interval. Then \(V\) and \(V'\) both vanish at \(x_0\), and uniqueness of the solution makes \(V\) zero everywhere, contrary to \(V_c>0\). Thus \(V>0\) and \(J>0\). Since \(I(x)=W\int_x^LJ\,dx'\), the current is positive for \(x<L\), and \(V\) falls steadily away from the edge.

## First integral

Multiply the first equation of (1) by \(I\). On the right, replace \(I\) by \(-(W/R_s)\,dV/dx\):
\[
I\frac{dI}{dx}=-WJI=\frac{W^2}{R_s}J(V)\frac{dV}{dx}.
\]
Both sides are total derivatives. Integrating from the open end, where \(I=0\) and \(V=V_L\), gives
\[
\frac{I^2}{2}=\frac{W^2}{R_s}\int_{V_L}^{V}J_0\sinh\frac{v}{V_0}\,dv.
\]
The integral of the sinh is \(V_0\cosh(v/V_0)\). With \(u=V/V_0\),
\[
I^2=\frac{2W^2J_0V_0}{R_s}\left(\cosh u-\cosh u_L\right). \tag{3}
\]
This holds for any length.

## The long contact

For a long contact \(u_L\) tends to zero, as a comparison with the linear problem shows. In terms of \(u\), equation (2) is \(\lambda^2u''=\sinh u\). The linear equation \(\lambda^2w''=w\), with \(w(0)=u_c\) and \(w'(L)=0\), has the solution
\[
w(x)=u_c\frac{\cosh[(L-x)/\lambda]}{\cosh(L/\lambda)}.
\]
Since \(\sinh u\ge u\), the difference \(g=w-u\) obeys \(\lambda^2g''=w-\sinh u\le g\). If \(g\) had a negative minimum, \(g''\) would be negative there, which is impossible at a minimum. The same argument covers the end \(x=L\), where \(g'=0\). Hence \(u\le w\), and
\[
u_L\le\frac{u_c}{\cosh(L/\lambda)}\longrightarrow0\qquad(L/\lambda\to\infty).
\]

Set \(u_L=0\) in (3) and use \(\cosh u-1=2\sinh^2(u/2)\):
\[
I^2=\frac{4W^2J_0V_0}{R_s}\sinh^2\frac u2.
\]
We take the positive root. The definition of \(\lambda\) gives \(\sqrt{J_0V_0/R_s}=J_0\lambda\), so at the edge
\[
\boxed{I=2WJ_0\lambda\,\sinh\frac{V_c}{2V_0}}. \tag{4}
\]

The voltage \(V_c\) is the drop at one contact edge. A whole device adds the drop along the open channel and the drop at the second contact, so its terminal current need not follow this sinh in the terminal voltage.

## Profile and crowding

The half in the argument can be read from where the current leaves the channel. At any \(x\) in a long contact, (4) holds with the local \(u\). Then (1) gives
\[
\frac{du}{dx}=-\frac{R_s}{WV_0}\,2WJ_0\lambda\sinh\frac u2=-\frac{2}{\lambda}\sinh\frac u2,
\]
because \(R_sJ_0/V_0=1/\lambda^2\). To integrate, note that
\[
\frac{d}{du}\ln\tanh\frac u4=\frac{1}{4\sinh(u/4)\cosh(u/4)}=\frac{1}{2\sinh(u/2)}.
\]
So \(\ln\tanh(u/4)\) changes at the constant rate \(-1/\lambda\), and
\[
\tanh\frac{u(x)}4=\tanh\frac{u_c}4\;e^{-x/\lambda}. \tag{5}
\]

Define the injection length as the length that would carry the same current at the edge density:
\[
\ell=\frac{I}{WJ(V_c)}=\frac{2\lambda\sinh(u_c/2)}{2\sinh(u_c/2)\cosh(u_c/2)}=\frac{\lambda}{\cosh(u_c/2)}. \tag{6}
\]
At high bias the edge density grows as \(e^{u_c}\) while the injection length shrinks as \(e^{-u_c/2}\). Their product grows as \(e^{u_c/2}\).

The depth \(x_{1/2}\) that collects half the current follows from (4) and (5). The voltage \(u_h\) at that depth satisfies \(\sinh(u_h/2)=\tfrac12\sinh(u_c/2)\), so
\[
x_{1/2}=\lambda\ln\frac{\tanh(u_c/4)}{\tanh(u_h/4)}.
\]
At low bias \(u_h=u_c/2\) and \(x_{1/2}=\lambda\ln2\).

## Resistance and slopes

For \(u_c\ll1\), equation (4) becomes \(I=WJ_0\lambda V_c/V_0\). Since \(V_0/(J_0\lambda)=R_s\lambda\), the low-bias resistance is
\[
\frac{V_c}{I}=\frac{R_s\lambda}{W}=\frac{\sqrt{\rho_cR_s}}{W},\qquad \rho_c=\frac{V_0}{J_0},
\]
the linear transmission-line result with specific contact resistance \(\rho_c\). At any bias,
\[
\frac{V_c}{I}=\frac{R_s\lambda}{W}\,\frac{u_c/2}{\sinh(u_c/2)},\qquad
\frac{dV_c}{dI}=\frac{R_s\lambda}{W\cosh(u_c/2)}.
\]
The logarithmic slopes of contact and interface are
\[
\frac{d\ln I}{dV_c}=\frac{1}{2V_0}\coth\frac{u_c}{2},\qquad
\frac{d\ln J}{dV}=\frac1{V_0}\coth u.
\]
At high bias they tend to \(1/(2V_0)\) and \(1/V_0\). A fit that assumes uniform injection under a long contact would therefore return twice the true \(V_0\).

## Finite and short contacts

For \(L\gg\lambda\), the voltage near the open end is small and obeys the linear equation. With zero slope at \(x=L\),
\[
u=u_L\cosh\frac{L-x}{\lambda}\simeq\frac{u_L}{2}e^{(L-x)/\lambda}\qquad(L-x\gg\lambda).
\]
This must join the tail of (5), \(u\simeq4\tanh(u_c/4)e^{-x/\lambda}\). Equating the two gives
\[
u_L\simeq8\tanh\frac{u_c}{4}\,e^{-L/\lambda}.
\]
By (3), \(I^2\) is smaller than its long-contact value \(I_\infty^2\) by the fraction \(\sinh^2(u_L/2)/\sinh^2(u_c/2)\). The square root halves a small fraction, so to leading order
\[
1-\frac{I}{I_\infty}\simeq\frac{u_L^2}{8\sinh^2(u_c/2)}=\frac{8\tanh^2(u_c/4)}{\sinh^2(u_c/2)}\,e^{-2L/\lambda}. \tag{7}
\]
For small \(u_c\) this becomes \(2e^{-2L/\lambda}\), as the linear result \(I\propto\tanh(L/\lambda)\) requires.

The opposite limit restores the full sinh. Since \(J\le J(V_c)\), integrating (1) twice bounds the voltage drop under the contact by \(R_sJ(V_c)L^2/2\). The slope of \(J\) is largest at \(V_c\), so the relative change of \(J\) is at most
\[
\frac{J'(V_c)}{J(V_c)}\,\frac{R_sJ(V_c)L^2}{2}=\frac{L^2}{2\lambda^2}\cosh u_c\le\left(\frac{L}{\ell}\right)^2.
\]
The last step uses \(\cosh u_c\le2\cosh^2(u_c/2)\). If \(L\ll\ell\), injection is uniform and \(I=WLJ_0\sinh(V_c/V_0)\). Because \(\ell\) shrinks with bias, a contact of fixed length may be short at low bias and cease to be so at high bias.

## An interface that gives the sinh

Consider a GaAs electron channel separated from a conducting cap by a GaAs layer of thickness \(d\). A sheet of acceptors at mid-plane bends the bands into a triangular barrier whose peak lies an energy \(\phi\) above the Fermi level. Half of \(V\) falls on each side of the peak. For positive \(V\), electrons in the cap face the barrier \(\phi-eV/2\), and those in the channel face \(\phi+eV/2\).

In Boltzmann statistics the current density carried over a barrier \(\phi\) from one side is
\[
e\,\frac{2}{h^3}(2\pi mkT)(kT)e^{-\phi/kT}=A^*T^2e^{-\phi/kT},\qquad A^*=\frac{4\pi mek^2}{h^3}.
\]
The first bracket comes from the two transverse momenta, the second from the momentum across the barrier. The difference of the two opposing flows is
\[
J=A^*T^2e^{-\phi/kT}\left(e^{eV/2kT}-e^{-eV/2kT}\right)=J_0\sinh\frac{eV}{2kT}.
\]
Hence \(V_0=2kT/e\) and \(J_0=2A^*T^2e^{-\phi/kT}\).

Tunnelling just below the peak multiplies this \(J_0\) by a factor \(P\). At an energy \(\epsilon\) below the peak, the barrier is \(\epsilon/F_i\) wide on side \(i\), where \(F_i\) is the slope of the barrier energy. The WKB exponent is
\[
S=\frac{4\sqrt{2m}}{3\hbar}\,\epsilon^{3/2}\left(\frac1{F_1}+\frac1{F_2}\right),\qquad
P=1+\int_0^{\phi-e|V|/2}\frac{d\epsilon}{kT}\,e^{\epsilon/kT-S}.
\]
The 1 is the flow above the peak. The integral runs down to the higher of the two Fermi levels; for the layer considered below, the integrand is negligible there, because \(S\) has outgrown \(\epsilon/kT\). Each slope is the height of the peak above the band edge on that side, divided by \(d/2\). The cap is assumed to have the same Fermi energy as the channel. Voltage makes the slopes unequal, so \(P\) depends weakly on \(V\). The model keeps its zero-voltage value inside \(J_0\).

## Numbers for a GaAs channel

Take \(T=300\) K, electron density \(n=2\times10^{12}\) cm⁻², mobility \(\mu=5000\) cm²/Vs, \(J_0=20\) A/cm², \(L=100\) µm, \(d=100\) nm and \(V_c=0.20\) V. With effective mass 0.067 and \(P=1.95\) at zero voltage, this \(J_0\) corresponds to \(\phi=0.307\) eV. WKB is rough close to a sharp peak: matching exact electron waves, with reflection above the peak included, gives \(P\approx1.77\) and lowers \(\phi\) by about 2.5 meV.

The parameters of the law are
\[
V_0=0.0517\ \text{V},\qquad R_s=\frac1{en\mu}=624\ \Omega,\qquad
\rho_c=\frac{0.0517}{20}=2.585\times10^{-3}\ \Omega\,\text{cm}^2,
\]
\[
\lambda=\sqrt{\frac{2.585\times10^{-3}}{624.2}}\ \text{cm}=20.35\ \text{µm},\qquad u_c=3.868.
\]
The prefactor is \(2J_0\lambda=8.141\) µA/µm, and
\[
\frac IW=8.141\times3.387=27.6\ \text{µA/µm}=27.6\ \text{mA/mm}.
\]
The ohmic law would give 15.7 µA/µm. The edge density is 478 A/cm². If it acted over the full length \(\lambda\), the current would be 97 µA/µm; crowding cuts the injection length to 5.8 µm. Half the current enters the contact within 5.5 µm, against 14.1 µm at low bias. The width-normalized resistance \(V_cW/I\) is 7.25 Ω mm, down from 12.7 Ω mm at low bias, and the differential value is 3.60 Ω mm.

The length is \(4.91\lambda\). Equation (7) gives a relative deficit of \(2.1\times10^{-5}\), so this contact is long for every practical purpose.

Equations (1) were also integrated numerically from a nearly grounded open end, for \(u_c=0.5,2,4,6,8\). The currents agreed with (4) to a relative \(7\times10^{-12}\). Between \(u_c=8\) and 9, \(\ln I\) rose by 0.5002 and \(\ln J\) by 1.0000.

## What the constant parameters neglect

If the sheet conductance \(\sigma\) depends on \(V\), then \(I=-W\sigma\,dV/dx\). The steps that led to (3) now give, for a long contact,
\[
I^2=2W^2\int_0^{V_c}J(V)\sigma(V)\,dV. \tag{8}
\]
A small uniform relative change in \(J\) or \(\sigma\) thus changes \(I\) by half as much.

**Induced charge.** Channel and cap form a capacitor with \(C=0.114\) µF/cm². We first treat the cap as an ideal metal, whose surface takes up charge without any shift of its bands. Filling the channel band adds the quantum capacitance \(C_q=e^2m/(\pi\hbar^2)=4.48\) µF/cm² in series. This is the zero-temperature value. At 300 K it is 4.20 µF/cm², which would enlarge both current changes given below by about 0.2 percentage points. At \(V_c\) the density changes by \(1.39\times10^{11}\) cm⁻², or 7.0% of \(n\). It rises when electrons leave the channel, because the cap is then positive, and falls when they enter.

The barrier moves too. Let \(v=|V|\) and \(a=C/(C+C_q)=0.025\). A part \(av\) of the voltage changes the band filling, and \((1-a)v\) falls across the layer. When electrons leave the channel, the barrier seen from the cap's Fermi level is \(\phi+e(1-a)v/2\). The channel's Fermi level is higher by \(ev\), so from there the barrier is \(\phi-e(1+a)v/2\). Both are lower by \(eav/2\) than the model assumes, which multiplies \(J\) by \(e^{av/V_0}\), about 1.10 at the edge. For entering electrons the sign reverses. Inserted in (8), the two charge effects change \(I\) by +6.6% for leaving and −6.3% for entering electrons. The real law is then no longer odd. These values depend on the metallic cap. A cap with finite capacitance \(C_{\rm cap}\) shifts the peak the opposite way. If \(C_{\rm cap}=C_q\), the two shifts cancel and the changes are +2.6% and −2.7%. A bulk GaAs cap with the same Fermi energy screens with only about 2.0–2.3 µF/cm². The factor on \(J\) at the edge is then about 0.9 for leaving electrons, and \(I\) changes by roughly −1 to −2% for leaving and +1 to +2% for entering electrons. The charge effects are therefore a few per cent in size, with a sign set by the cap.

**Tunnelling.** Between zero bias and \(V_c\), \(P\) falls from 1.95 to 1.88, which alone lowers \(I\) by 1.2%. With the induced charge included, the changes for a metallic cap are +5.3% and −7.3%.

**Heating and statistics.** The lateral field at the edge is \(R_sI/W=172\) V/cm. With a rough energy relaxation time \(\tau=1\) ps, Joule heat alone (47 W/cm² at the edge) would raise the electron temperature by \(e\mu E^2\tau/k\), about 2 K. When electrons leave the channel, emission works the other way. Each emitted electron removes about 0.21 eV more than the lateral current brings in, or about 100 W/cm² at the edge. The net change is a cooling of about 2 K. It lowers the current density at the edge by roughly 6% and, by (8), the total current by about 2%. These are rough estimates. Fermi–Dirac statistics change the flow above the peak by less than 0.01%, since the peak stays about \(8kT\) or more above both Fermi levels.

**Fields and geometry.** The largest barrier field is 0.096 MV/cm, below a rough breakdown field of 0.4 MV/cm. The layer is \(0.005\lambda\) thick. At the edge \(J\) varies over a shorter length, about \(V_0\) divided by the lateral field, or 3.0 µm. This is still thirty times the layer thickness, which supports the assumption of vertical flow. The mass in the GaAs conduction-band minimum is isotropic, so no anisotropy correction arises.

## Beside real contacts

The density, mobility and layer thickness are rough typical values for GaAs structures. The contact resistance is not typical of a good ohmic contact: alloyed contacts to such channels reach roughly 0.1 Ω mm, about a hundred times less than the low-bias value here. The example describes a deliberately retained barrier. The assumption most exposed in a real device is that \(R_s\) under the contact equals its value in the open channel, since processing may change it. At fixed \(J_0\), \(V_0\) and \(V_c\), equation (4) gives \(I\propto R_s^{-1/2}\), so doubling \(R_s\) lowers the current by 29%. Screening in the cap is only roughly estimated above, and scattering in the barrier is not sized here.

Constant \(R_s\) also limits the use of (4) for very thin barriers. With permittivity, \(C_q\), \(n\) and \(V_c\) held fixed, a layer of 1 nm would have \(C=11\) µF/cm². With a metallic cap the series capacitance would be 3.2 µF/cm². The channel density would rise by about twice \(n\) when electrons leave the channel; when they enter it, the channel would be almost emptied. Equation (8), with the actual \(\sigma(V)\) and \(J(V)\), would then have to replace the simple sinh. The full set of values is in the numerical output.

## Calculated quantities

```
temperature: 300 K
electron density: 2.0e+12 cm^-2
mobility: 5000 cm2/Vs
J0: 20.0 A/cm2
contact length L: 100 um
edge voltage Vc: 0.200 V
barrier layer thickness: 100 nm
effective mass: 0.067 electron masses
relative permittivity: 12.9
V0 = 2kT/e: 0.05170 V
Vc/V0: 3.8682
sheet resistance Rs: 624.2 ohm per square
specific contact resistance V0/J0: 2.585e-03 ohm cm2
transfer length lam: 20.35 um
L/lam: 4.914
prefactor 2 J0 lam: 8.141 uA/um
sinh(Vc/(2V0)): 3.3866
current, formula: 27.5692 uA/um
current, circuit equations: 27.5692 uA/um
current, ohmic law Vc/(Rs lam): 15.745 uA/um
interface J at edge: 478.3 A/cm2
low-bias resistance Rs lam: 12.703 ohm mm
Vc/I: 7.254 ohm mm
differential resistance: 3.597 ohm mm
injection length I/J(Vc): 5.764 um
half-current depth at Vc: 5.486 um
half-current depth, low bias: 14.107 um
ln I rise from 8V0 to 9V0: 0.5002
ln J rise from 8V0 to 9V0: 1.0000
voltage at open end: 2.270 mV
finite-length deficit, formula: 2.103e-05
finite-length deficit, numerical: 2.101e-05
largest relative error, current: 7.1e-12
largest relative error, profile: 8.8e-11
barrier peak above Fermi level: 0.3066 eV
channel Fermi energy: 71.5 meV
tunnelling factor at 0 and Vc: 1.953, 1.884
I change, tunnelling bias dependence: -1.15 %
layer capacitance: 0.1142 uF/cm2
quantum capacitance: 4.484 uF/cm2
induced density at Vc: 1.390e+11 cm^-2
induced/channel density: 6.95 %
I change, charge, electrons leaving: +6.57 %
I change, charge, electrons entering: -6.26 %
I change, both effects, leaving: +5.33 %
I change, both effects, entering: -7.32 %
J change, Fermi-Dirac statistics: -0.0085 %
lateral field at edge: 172.1 V/cm
electron heating (1 ps, rough): 1.72 K
edge J change by hot electrons: +5.7 %
lattice heating (rough): 0.12 K
largest barrier field: 0.0956 MV/cm
rough breakdown field, input: 0.4 MV/cm
layer thickness/lam: 0.0049
```
